# Why a layer's parabolic growth constant depends on the diffusion couple: verification in Python

```python
# RESULT UNDER TEST: the parabolic constant k of a product layer (x^2 = 2 k t)
# depends on the end members of the couple, while the transport integral
# S = (1/2) * integral of D d(ln p) over a stated pressure interval does not.
# Layer 1 = CoO, layer 2 = Co3O4.  y = cations per oxygen, v = volume per oxygen,
# n = x / v = oxygen per area, L = S / v^2, cation flux J = L / n, n^2 = 2 K t.
# lam = L2 / L1, rho = n2 / n1, p = oxygen pressure, p_star = CoO/Co3O4 equilibrium,
# p_metal = Co/CoO equilibrium.  All material inputs are rough typical values.
# D = cation self-diffusion coefficient without the tracer correlation factor.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf

y1, y2 = 1.0, 0.75
jump = y1 - y2
g = y1 / y2


def thickness_ratio(lam):
    """Positive root for n2/n1 when both layers grow between metal and gas."""
    b = 1 - lam
    return (-b + np.sqrt(b * b + 4 * lam * g)) / 2


def K1_dual(L1, L2):
    lam = L2 / L1
    return L1 * (1 - lam / thickness_ratio(lam)) / jump


# ---- Simulation from cation conservation and local equilibrium only ----
# The potential w(y) is flat where two phases coexist; unit cells of oxygen.
N_CELLS, WIDTH = 48, 0.02          # WIDTH: small homogeneity range of each phase
y2lo, y2hi = y2 - WIDTH / 2, y2 + WIDTH / 2
y1lo, y1hi = y1 - WIDTH / 2, y1 + WIDTH / 2


def simulate(y_start, L1, L2, metal_present, t_end):
    """Return slopes of n1 and n2 against sqrt(time)."""
    y_knots = np.array([0, y2lo, y2hi, y1lo, y1hi])
    w_knots = np.array([0, 0, L2, L2, L2 + L1])
    y = y_start.copy()
    flux = np.zeros(N_CELLS + 1)
    dt = 0.3 * WIDTH / max(L1, L2)
    record = []
    for step in range(1, int(t_end / dt) + 1):
        w = np.interp(y, y_knots, w_knots)
        if metal_present:
            flux[0] = 2 * (L1 + L2 - w[0])
        flux[1:-1] = w[:-1] - w[1:]
        y += dt * (flux[:-1] - flux[1:])
        if step % 100 == 0:
            inner = np.clip((y - y2hi) / (y1lo - y2hi), 0, 1).sum()
            outer = np.clip(y / y2lo, 0, 1).sum()
            record.append((step * dt, inner, outer - inner))
    t, n1, n2 = np.array(record).T
    late = t > 0.2 * t_end
    root_t = np.sqrt(t[late])
    return np.polyfit(root_t, n1[late], 1)[0], np.polyfit(root_t, n2[late], 1)[0]


lam_test = 0.6
gas = np.zeros(N_CELLS)
plate = np.full(N_CELLS, y2hi)
oxide_gas = np.where(np.arange(N_CELLS) < 36, y1lo, 0.0)
s_single, _ = simulate(gas, 1.0, 0.0, True, 500)
s_dual1, s_dual2 = simulate(gas, 1.0, lam_test, True, 500)
s_plate, _ = simulate(plate, 1.0, lam_test, True, 150)
_, s_alone2 = simulate(oxide_gas, 1.0, lam_test, False, 200)

K1_test = K1_dual(1.0, lam_test)
K2_test = thickness_ratio(lam_test)**2 * K1_test
sim_pairs = [(s_single**2 / 2, 1 / y1), (s_dual1**2 / 2, K1_test),
             (s_dual2**2 / 2, K2_test), (s_plate**2 / 2, 1 / jump),
             (s_alone2**2 / 2, lam_test * g / jump)]
# 6 %: finite cells, finite homogeneity range, and squaring of fitted slopes
for simulated, predicted in sim_pairs:
    assert abs(simulated / predicted - 1) < 0.06, (simulated, predicted)
recovered = [y1 * s_single**2 / 2, s_dual1 * (y1 * s_dual1 + y2 * s_dual2) / 2,
             jump * s_plate**2 / 2]
assert max(abs(r - 1) for r in recovered) < 0.06, recovered

# ---- Ambipolar factor for singly charged vacancies with fast holes ----
Dv, Dh, v, dv, field = sp.symbols("Dv Dh v dv field", positive=True)
J_vac = -Dv * (dv - v * field)
J_hole = -Dh * (dv + v * field)
field_zero_current = sp.solve(sp.Eq(J_vac, J_hole), field)[0]
J_coupled = sp.simplify(J_vac.subs(field, field_zero_current))
assert sp.simplify(sp.limit(J_coupled, Dh, sp.oo) + 2 * Dv * dv) == 0

# ---- Cobalt example: inputs ----
T = 800 + const.zero_Celsius
kT = const.k * T / const.e                         # eV
p_star, p_metal, p_air = 3.0, 4e-13, 160.0         # Torr
D1_star, D2 = 5e-11, 5e-12                         # cm^2/s
a1, a2 = 0.426, 0.808                              # cubic cell edges, nm
v1, v2 = a1**3 / 4, a2**3 / 32                     # nm^3 per oxygen
hours = 10.0
time = hours * 3600


def S1(p_out, p_in=p_metal, m=4):
    """Transport integral of CoO for D proportional to p^(1/m)."""
    return m / 2 * D1_star * ((p_out / p_star)**(1 / m) - (p_in / p_star)**(1 / m))


def S2(p_gas, D=D2):
    return 0.5 * D * np.log(p_gas / p_star)


def drop(p_out, p_in=p_metal):
    return 0.5 * kT * np.log(p_out / p_in)         # eV per Co in CoO


def microns(k):
    return np.sqrt(2 * k * time) * 1e4


def k1_gas(p_gas, D=D2):
    if p_gas <= p_star:
        return S1(p_gas) / y1
    return v1**2 * K1_dual(S1(p_star) / v1**2, S2(p_gas, D) / v2**2)


for p_out in (0.03, p_star):
    direct = quad(lambda u: 0.5 * D1_star / 1e-11 * np.exp((u - np.log(p_star)) / 4),
                  np.log(p_metal), np.log(p_out))[0] * 1e-11
    assert abs(direct / S1(p_out) - 1) < 1e-7

k_low, k_star, k_air, k_oxygen = [k1_gas(p) for p in (0.03, p_star, p_air, 760.0)]
k_plate = S1(p_star) / jump
p_alloy = p_metal / 0.1**2                         # cobalt activity 0.1
k_alloy = S1(p_star, p_alloy) / y1
assert abs(drop(p_star, p_alloy) - drop(0.03)) < 1e-9
assert 1 - k_alloy / k_star < 0.01 and 1 - k_low / k_star > 0.5
assert k_oxygen < k_air < k_star < k_plate
assert abs(k1_gas(p_star * (1 + 1e-7)) / k_star - 1) < 1e-5

lam = (S2(p_air) / v2**2) / (S1(p_star) / v1**2)
rho = thickness_ratio(lam)
k2_on_metal = rho**2 * k_air * (v2 / v1)**2
k2_on_oxide = S2(p_air) * g / jump
assert k2_on_metal < k2_on_oxide

# ---- Too thick a Co3O4 layer first shrinks, then the ratio is attracted ----


def growth(t, n):
    J1, J2 = 1 / n[0], lam / n[1]
    return [(J1 - J2) / jump, (J2 / y2) - (J1 - J2) / jump]


path = solve_ivp(growth, (0, 1e4), [0.1, 0.5], method="LSODA", rtol=1e-9, atol=1e-11)
assert path.success and path.y[1].min() < 0.49 and path.y[1, -1] > 0.5
assert abs(path.y[1, -1] / path.y[0, -1] / rho - 1) < 1e-3
assert abs(path.y[0, -1]**2 / 2e4 / K1_dual(1.0, lam) - 1) < 1e-3

# ---- Example sizes of neglected effects, each for one chosen set of inputs ----


def nonstoichiometry_shift(eps, ideal_jump):
    """Relative change of K when y falls by eps across CoO from its ideal value
    at the metal (similarity solution)."""
    def balance(z):
        return eps * np.exp(-z * z) / (np.sqrt(np.pi) * erf(z)) - (ideal_jump - eps) * z
    z = brentq(balance, 1e-4, 1, xtol=1e-14)
    return 2 * z * z / eps * ideal_jump - 1


eps = 0.005
shift_plate = nonstoichiometry_shift(eps, jump)
shift_gas = nonstoichiometry_shift(eps, y1)
assert abs(shift_plate - 2 * eps / (3 * jump)) < 1e-3
grain_um, boundary_nm, boundary_ratio = 10.0, 1.0, 1e3
boundary_share = 2 * boundary_nm / (grain_um * 1e3) * boundary_ratio
stress_MPa = 50.0
stress_eV = stress_MPa * 1e6 * v1 * 1e-27 / const.e
stress_shift = np.exp(2 * stress_eV / (4 * kT)) - 1
mass_O2 = 31.998 * const.atomic_mass
impinging = 0.03 * const.torr / np.sqrt(2 * np.pi * mass_O2 * const.k * T)
needed = 0.5 * np.sqrt(k_low * 1e-4 / (2 * 60)) / (v1 * 1e-27)
assert needed < impinging

print(f"Temperature: {T:.2f} K; kT = {kT:.5f} eV; time = {hours:.0f} h")
print(f"Co/CoO equilibrium pressure: {p_metal:.1e} Torr")
print(f"CoO/Co3O4 equilibrium pressure: {p_star:.1f} Torr")
print(f"D of Co in CoO at that pressure: {D1_star:.1e} cm2/s")
print(f"D of Co in Co3O4 (constant): {D2:.1e} cm2/s")
print(f"Cell edges CoO, Co3O4: {a1:.3f}, {a2:.3f} nm")
print(f"Volume per oxygen CoO, Co3O4: {v1:.5f}, {v2:.5f} nm3")
print(f"S of CoO, full field: {S1(p_star):.3e} cm2/s")
print(f"S of Co3O4 up to 160 Torr: {S2(p_air):.3e} cm2/s")
print(f"lambda = L2/L1 at 160 Torr: {lam:.4f}")
print(f"rho = n2/n1 at 160 Torr: {rho:.4f}")
print(f"Thickness ratio x2/x1 at 160 Torr: {rho * v2 / v1:.4f}")
print("CoO layer: k in cm2/s | k / k(3 Torr) | thickness in um | drop in eV")
for name, k, d in [("gas 0.03 Torr", k_low, drop(0.03)),
                   ("gas 3 Torr", k_star, drop(p_star)),
                   ("gas 160 Torr", k_air, drop(p_star)),
                   ("gas 760 Torr", k_oxygen, drop(p_star)),
                   ("sealed Co3O4 plate", k_plate, drop(p_star)),
                   ("Co activity 0.1, 3 Torr", k_alloy, drop(p_star, p_alloy))]:
    print(f"  {name}: {k:.3e} | {k / k_star:.4f} | {microns(k):.2f} | {d:.4f}")
print(f"k(plate)/k(160 Torr) for CoO: {k_plate / k_air:.3f}")
print(f"Plate thickness consumed: {microns(k_plate) * v2 / v1:.1f} um")
print(f"Co3O4 on Co, 160 Torr: k = {k2_on_metal:.3e} cm2/s, x = {microns(k2_on_metal):.2f} um")
print(f"Co3O4 on CoO, 160 Torr: k = {k2_on_oxide:.3e} cm2/s, x = {microns(k2_on_oxide):.2f} um")
print(f"Ratio of these two k: {k2_on_oxide / k2_on_metal:.2f}")
print(f"Simulation, lambda = {lam_test}: K simulated | K formula (L1 = 1)")
for name, pair in zip(["CoO, gas at equilibrium, no second layer", "CoO, with Co3O4 and gas",
                       "Co3O4, same couple", "CoO, sealed plate",
                       "Co3O4, on CoO"], sim_pairs):
    print(f"  {name}: {pair[0]:.3f} | {pair[1]:.3f}")
print("L1 recovered, gas / dual / plate (input 1): "
      + " / ".join(f"{r:.3f}" for r in recovered))
print(f"Nonstoichiometry {eps}, CoO ideal at the metal: k shift plate {100 * shift_plate:.2f} %, gas {100 * shift_gas:.2f} %")
print(f"Grain {grain_um:.0f} um, boundary {boundary_nm:.0f} nm, D ratio {boundary_ratio:.0f}: "
      f"flux +{100 * boundary_share:.0f} %")
print(f"Stress {stress_MPa:.0f} MPa: {stress_eV:.4f} eV, rough size of k shift {100 * stress_shift:.1f} %")
print(f"O2 needed/impinging, 0.03 Torr, 60 s: {needed / impinging:.2e}")
print(f"k(0.03)/k(3 Torr), exponent 1/6: {S1(0.03, m=6) / S1(p_star, m=6):.4f}")
print(f"k(160)/k(3 Torr), Co3O4 D x 0.1: {k1_gas(p_air, D2 * 0.1) / k_star:.4f}")
print(f"k(160)/k(3 Torr), Co3O4 D x 10: {k1_gas(p_air, D2 * 10) / k_star:.4f}")
print("all assertions hold")
```

Printed output:

```
Temperature: 1073.15 K; kT = 0.09248 eV; time = 10 h
Co/CoO equilibrium pressure: 4.0e-13 Torr
CoO/Co3O4 equilibrium pressure: 3.0 Torr
D of Co in CoO at that pressure: 5.0e-11 cm2/s
D of Co in Co3O4 (constant): 5.0e-12 cm2/s
Cell edges CoO, Co3O4: 0.426, 0.808 nm
Volume per oxygen CoO, Co3O4: 0.01933, 0.01648 nm3
S of CoO, full field: 9.994e-11 cm2/s
S of Co3O4 up to 160 Torr: 9.941e-12 cm2/s
lambda = L2/L1 at 160 Torr: 0.1367
rho = n2/n1 at 160 Torr: 0.1755
Thickness ratio x2/x1 at 160 Torr: 0.1497
CoO layer: k in cm2/s | k / k(3 Torr) | thickness in um | drop in eV
  gas 0.03 Torr: 3.156e-11 | 0.3158 | 15.07 | 1.1578
  gas 3 Torr: 9.994e-11 | 1.0000 | 26.82 | 1.3708
  gas 160 Torr: 8.831e-11 | 0.8837 | 25.22 | 1.3708
  gas 760 Torr: 8.462e-11 | 0.8467 | 24.68 | 1.3708
  sealed Co3O4 plate: 3.998e-10 | 4.0000 | 53.65 | 1.3708
  Co activity 0.1, 3 Torr: 9.981e-11 | 0.9987 | 26.81 | 1.1578
k(plate)/k(160 Torr) for CoO: 4.527
Plate thickness consumed: 45.8 um
Co3O4 on Co, 160 Torr: k = 1.979e-12 cm2/s, x = 3.77 um
Co3O4 on CoO, 160 Torr: k = 5.302e-11 cm2/s, x = 19.54 um
Ratio of these two k: 26.79
Simulation, lambda = 0.6: K simulated | K formula (L1 = 1)
  CoO, gas at equilibrium, no second layer: 1.004 | 1.000
  CoO, with Co3O4 and gas: 0.656 | 0.650
  Co3O4, same couple: 0.332 | 0.334
  CoO, sealed plate: 4.228 | 4.000
  Co3O4, on CoO: 3.366 | 3.200
L1 recovered, gas / dual / plate (input 1): 1.004 / 1.005 / 1.057
Nonstoichiometry 0.005, CoO ideal at the metal: k shift plate 1.35 %, gas 0.33 %
Grain 10 um, boundary 1 nm, D ratio 1000: flux +20 %
Stress 50 MPa: 0.0060 eV, rough size of k shift 3.3 %
O2 needed/impinging, 0.03 Torr, 60 s: 2.33e-03
k(0.03)/k(3 Torr), exponent 1/6: 0.4603
k(160)/k(3 Torr), Co3O4 D x 0.1: 0.9866
k(160)/k(3 Torr), Co3O4 D x 10: 0.4630
all assertions hold
```
